# Area scaling of a Schottky barrier in parallel with one filament

## What goes wrong without the crossover

Suppose that a memory cell is tested on a large pad of $10^6\ \mu\mathrm{m}^2$ and has a resistance of 107 Ω. Neighbouring large pads follow $R\propto1/A$, so the same law is used to predict a 50 nm square cell. Its area is $2.5\times10^{-3}\ \mu\mathrm{m}^2$, and the prediction is $107\times10^6/(2.5\times10^{-3})\approx4\times10^{10}$ Ω. If each cell also contains one filament of 6.4 kΩ, the small cell has a resistance of about 6.4 kΩ, and the prediction is too high by a factor of nearly seven million.

The opposite error is also possible. Small pads show a resistance independent of area, and one concludes that no interface current exists. Both errors come from taking the larger of two parallel currents for the whole. The area at which the currents are equal tells which one a given pad reveals.

The model has two metal electrodes, each an equipotential, separated by a film of thickness $d$. One electrode forms a laterally uniform Schottky barrier and the other is ohmic. One ohmic filament joins the electrodes. The pad is much wider than both film and filament, and forward voltage $V$ is positive. SI and engineering units are used.

## The interface contribution

**Why it scales with area.** Every patch of a uniform barrier sees the same voltage and carries the same current density $J(V)$. Summing over patches gives

$$I_i=\int J(V)\,dA=J(V)A,\qquad R_i=\frac{V}{I_i}=\frac{\rho}{A},\qquad \rho(V)=\frac{V}{J(V)}.$$

The specific resistance $\rho$, in Ω cm², belongs to one voltage, because $J$ is not proportional to $V$.

**The barrier profile.** Let $x$ run from the metal into an n-type film with donor density $N_D$ and permittivity $\varepsilon$. In the depletion layer, of width $W$, the charge density is $qN_D$, with $q>0$. Poisson's equation for the electron energy $E(x)$ is $E''=q^2N_D/\varepsilon$. With $E=E'=0$ at $x=W$, two integrations give

$$E(x)=\frac{q^2N_D}{2\varepsilon}(W-x)^2=kT\,a\left(1-\frac{x}{W}\right)^2,\qquad W=\sqrt{\frac{2\varepsilon kTa}{q^2N_D}}.$$

Here $kTa=E(0)$ is the band bending. In the neutral film the band edge lies $\zeta=kT\ln(N_c/N_D)$ above the Fermi level, where $N_c$ is the effective density of states of the band. With barrier $\phi$, the bending is $kTa=\phi-\zeta-qV$, since forward bias raises the electron energy in the film relative to the metal.

**Transport through the layer.** The force on an electron is $-E'$. The flux towards $+x$ is therefore $-Dn'-(\mu/q)nE'$, where $n$ is the electron density and $\mu$ the mobility. The flux $F$ towards the metal has the opposite sign. With $D=\mu kT/q$,

$$F=D\left(n'+\frac{nE'}{kT}\right)=De^{-E/kT}\frac{d}{dx}\left(ne^{E/kT}\right).$$

In steady state without recombination, $F$ is constant. Multiply by $e^{E/kT}/D$ and integrate from 0 to $W$, where $n(W)=N_D$ and $E(W)=0$:

$$\frac{F}{D}\int_0^We^{E/kT}dx=N_D-n_0e^a,\qquad n_0=n(0).$$

Division by $e^a$ gives

$$\frac{F}{v_D}=N_De^{-a}-n_0,\qquad \frac1{v_D}=\frac1D\int_0^We^{E/kT-a}dx.$$

Since $N_D=N_ce^{-\zeta/kT}$, the first term is $N_De^{-a}=n_{eq}e^{qV/kT}$, with $n_{eq}=N_ce^{-\phi/kT}$.

At the metal, electrons leave at rate $v_Rn_0$ and enter at rate $v_Rn_{eq}$, so $F/v_R=n_0-n_{eq}$. The velocity is the one-sided Maxwell average

$$v_R=\sqrt{\frac{m}{2\pi kT}}\int_0^\infty ve^{-mv^2/2kT}dv=\sqrt{\frac{m}{2\pi kT}}\,\frac{kT}{m}=\sqrt{\frac{kT}{2\pi m}}.$$

Adding the two flux equations removes $n_0$:

$$F\left(\frac1{v_R}+\frac1{v_D}\right)=n_{eq}\left(e^{qV/kT}-1\right).$$

The current density is $J=qF$, so

$$J=qn_{eq}v_{\rm eff}\left(e^{qV/kT}-1\right),\qquad v_{\rm eff}=\frac{v_Rv_D}{v_R+v_D}.$$

For the integral in $v_D$, put $t=\sqrt a\,(1-x/W)$, so that $dx=-W\,dt/\sqrt a$:

$$\int_0^We^{E/kT-a}dx=\frac{W}{\sqrt a}e^{-a}\int_0^{\sqrt a}e^{t^2}dt=\frac{W}{\sqrt a}\,\mathrm{Daw}(\sqrt a),$$

where Daw is Dawson's function. Thus $v_D=D\sqrt a/[W\,\mathrm{Daw}(\sqrt a)]$. For large $a$, $\mathrm{Daw}(\sqrt a)\approx1/(2\sqrt a)$ and $v_D\approx2aD/W=\mu\,(2kTa/qW)$. This is the mobility times the peak field, so the slower of emission and drift limits the current.

**Numbers.** The example has $d=50$ nm, relative permittivity 50, $N_D=3\times10^{18}$ cm⁻³, $\mu=1$ cm²/Vs, $m$ equal to the free-electron mass, $\phi=0.60$ eV and $T=300$ K. At the read voltage $V=+0.20$ V the bending is 0.345 eV and $W=25.2$ nm, so a neutral layer remains. The velocities are $v_R=2.69\times10^6$ and $v_D=2.63\times10^5$ cm/s, giving $v_{\rm eff}=2.39\times10^5$ cm/s. Drift is the main limit. With $n_{eq}=2.09\times10^9$ cm⁻³ and $qV/kT=0.200/0.02585=7.737$,

$$J=(1.602\times10^{-19})(2.09\times10^9)(2.39\times10^5)(e^{7.737}-1)\approx0.183\ \mathrm{A/cm^2}.$$

Hence $\rho=0.200/0.1833=1.09$ Ω cm². As a test of the transport solution, the equation was integrated numerically through the same barrier profile at $-0.2$, 0.05, 0.2 and 0.3 V; the currents agreed with the formula to within one part in $10^5$.

## The filament contribution

A filament of radius $r$ and conductivity $\sigma_f$ has its own cross-section, which does not grow when the electrode is widened:

$$G_f=\frac1{R_f}=\frac{\sigma_f\pi r^2}{d}.$$

For $r=5$ nm and $\sigma_f=1000$ S/cm $=10^5$ S/m,

$$G_f=\frac{10^5\,\pi\,(5\times10^{-9})^2}{50\times10^{-9}}=1.571\times10^{-4}\ \mathrm S,\qquad R_f=6366\ \Omega.$$

The filament also touches the film along its side, so some current can leave it sideways and spoil the simple addition. To weigh this, the potential was computed in a cylinder containing the filament, the neutral film and a linear layer with the barrier's specific resistance at 0.20 V. The outer wall was insulating. The calculation was repeated without the filament for nine pads from $10^2$ to $10^6\ \mu\mathrm{m}^2$.

The filament added $1.0027\,G_f$, and this addition varied by only 2.5 parts per million over the pads. Without lateral current it would have added slightly less than $G_f$, because it displaces a little barrier area. The excess of 0.27% is therefore lateral current. This value belongs to a layer of uniform conductivity. A linear layer whose conductivity follows the electron density, and so rises towards the inner edge, gives about 0.5%. When the band profile beside the filament is allowed to adjust, the excess depends on the side contact between filament and film: it is about 0.5% for an ohmic side contact and about 0.2% if the filament imposes no lateral field. In each case it is confined near the filament, and a large pad does not change it.

The independence from area rests on there being one filament of fixed size. If filaments form with a fixed number $\nu$ per area, then

$$G=\frac A\rho+\nu AG_f=A\left(\frac1\rho+\nu G_f\right),$$

and the filaments also give $R\propto1/A$. Area scaling alone does not prove that the interface carries the current.

## Weighing the two currents

Both paths see the same $V$, so their currents add:

$$I=J(V)A+G_fV,\qquad \frac1R=\frac A\rho+\frac1{R_f}.$$

The currents match when $A/\rho=1/R_f$:

$$A_*=\frac{\rho}{R_f}=\frac{G_fV}{J(V)},\qquad R(A_*)=\frac{R_f}{2}.$$

For the example, $A_*=1.0913/6366.2=1.71\times10^{-4}$ cm² $=1.71\times10^4\ \mu\mathrm{m}^2$, a square of side 131 µm. Each path carries $0.200/6366=31.4$ µA.

The interface's share of the current is

$$w=\frac{A/\rho}{A/\rho+1/R_f}=\frac{A}{A+A_*},$$

where numerator and denominator were multiplied by $\rho$. From $\ln R=-\ln(A/\rho+1/R_f)$,

$$\frac{d\ln R}{d\ln A}=-\frac{A/\rho}{A/\rho+1/R_f}=-w.$$

The slope tends to 0 for $A\ll A_*$ and to $-1$ for $A\gg A_*$. At $A_*$ it is $-1/2$; the potential calculation gave $-0.499$. The share is 0.1 at $A_*/9$ and 0.9 at $9A_*$, so the transition spans a factor of 81 in area. Over a shorter range, data may look like a power law with a fractional exponent although two parallel paths suffice.

## The crossover depends on voltage

Inserting $J$ gives

$$A_*(V)=\frac{G_fV}{qn_{eq}v_{\rm eff}(e^{qV/kT}-1)}.$$

As $V\to0$, $e^{qV/kT}-1\to qV/kT$, and

$$A_*(0)=\frac{G_fkT}{q^2n_{eq}v_{\rm eff}(0)}.$$

This is $4.07\times10^6\ \mu\mathrm{m}^2$ here. It falls to $3.70\times10^5$ at $+0.1$ V, $1.71\times10^4$ at $+0.2$ V and $6.4\times10^2\ \mu\mathrm{m}^2$ at $+0.3$ V. At $-0.2$ V it is $2.73\times10^7\ \mu\mathrm{m}^2$, because the reverse barrier current in this formula grows only slowly, while the filament current grows in proportion to $|V|$. A pad of $10^5\ \mu\mathrm{m}^2$ is thus mainly filamentary at $+0.1$ V and mainly interfacial at $+0.2$ V. An area series must be taken at one stated voltage.

## Fitting both contributions

The conductances span a factor of about 60 and the assumed scatter is relative, so the fit minimizes the squared differences between measured and model $\ln G$. The unknowns are $\ln G_f$ and $\ln(1/\rho)$, which keeps both conductances positive. For small changes,

$$\delta\ln G=(1-w)\,\delta\ln G_f+w\,\delta\ln(1/\rho).$$

Since $\ln A_*=\ln G_f-\ln(1/\rho)$, this becomes

$$\delta\ln G=\delta\ln G_f-w\,\delta\ln A_*.$$

Near the solution the fit is a straight-line regression against $w$, with slope $-\delta\ln A_*$. For $n$ pads with log errors $e_i$ and mean share $\bar w$, least squares gives

$$\delta\ln A_*=-\frac{\sum_i(w_i-\bar w)e_i}{\sum_i(w_i-\bar w)^2}.$$

If the errors are independent with standard deviation $s$, the variance of the numerator is $s^2\sum_i(w_i-\bar w)^2$. Dividing by the squared denominator and taking the root,

$$\sigma(\ln A_*)=\frac{s}{\sqrt{\sum_i(w_i-\bar w)^2}}=\frac{s}{\sqrt n\,\mathrm{std}(w)},$$

where std divides by $n$. What matters is the spread of $w$, which is widest with pads well to both sides of $A_*$; pads on one side only cover at most half of its range.

The nine computed conductances were given random log scatter $s=0.10$. These are simulated data. Their shares run from 0.006 to 0.983 with $\mathrm{std}(w)=0.39$, so the predicted error is $0.10/(3\times0.39)=0.085$. One simulated set gave $R_f=5.84$ kΩ, $\rho=1.19$ Ω cm² and

$$A_*=\frac{1.1882}{5837.2}\ \mathrm{cm^2}=2.04\times10^4\ \mu\mathrm{m}^2.$$

This is 19% above the model value, a log deviation of 0.17 or about two standard errors. Over 500 repeated fits the standard deviation of $\ln A_*$ was 0.086, in agreement with the formula.

Nine pads between 100 and 1000 µm² would give a linear error estimate of 2.1 in $\ln A_*$. That is too large for the linear formula to be accurate, but it shows that such pads barely determine the crossover.

## What the balance means for switching

Suppose first that the filament switches, from 6366 Ω to a ruptured state of 1 MΩ that is also treated as ohmic. The interface is unchanged and the read voltage stays at $+0.20$ V. The resistance ratio is

$$\frac{R_{\rm off}}{R_{\rm on}}=\frac{1/R_f+A/\rho}{10^{-6}\,\mathrm S+A/\rho}.$$

Without interface current it would be 157. At 100 µm², $A/\rho=9.16\times10^{-7}$ S and the ratio is about 82. At $A=1.71\times10^4\ \mu\mathrm{m}^2$ it is only 2.0, because the interface shunts the ruptured filament. The ruptured state has its own crossover at 109 µm².

Now let the interface switch by a barrier increase of 0.05 eV, with the 6366 Ω filament fixed. This multiplies $\rho$ by 6.47. The total conductance becomes $(1-w)+w/6.47$ times its former value. At $A_*$ the resistance rises by $1/(0.5+0.5/6.47)=1.73$; at 100 µm², where $w=0.0058$, it rises by 0.5%. A filament hides interface switching in small cells. For the 50 nm cell the formula gives an interface share of order $10^{-7}$; this is only a rough guide, because that cell is no wider than the film is thick.

## Omitted effects and the real case

The parameters are rough values for a Pt/TiO₂₋ₓ cell with an ohmic second electrode and a filament of a conducting, oxygen-poor titanium oxide. Permittivity, mass and mobility depend on crystal phase and direction, and the barrier depends strongly on interface chemistry. The result is sensitive to the assumed barrier, which in a real device may be neither well known nor uniform: an increase of 0.05 eV over the whole pad moves $A_*$ from $1.7\times10^4$ to about $1.1\times10^5\ \mu\mathrm{m}^2$. At 358 K, with barrier, mobility and filament held fixed, $A_*$ at $+0.20$ V falls to $1.1\times10^3\ \mu\mathrm{m}^2$. The example therefore sets a scale, not a universal pad size.

Two corrections to the barrier current act in opposite directions at $+0.2$ V:

- **Image force.** The value $\phi=0.60$ eV includes the lowering at zero bias. With an optical permittivity of 6, the change in lowering multiplies $n_{eq}$ by about 0.7 at $+0.2$ V and by about 1.3 at $-0.2$ V. These are not the factors for $J$: the image force also rounds the top of the barrier, which reduces $v_D$. At $+0.2$ V this lowers the drift-limited current further; at $-0.2$ V it outweighs the gain from the lowering. Using the lowered barrier for the band bending also makes $W$ about a tenth too small at $+0.2$ V. With the rounded profile, the larger bending and drift counted from the barrier top, $J$ is multiplied by about 0.45 at $+0.2$ V and about 0.75 at $-0.2$ V, so $A_*$ at $+0.2$ V roughly doubles.
- **Tunnelling.** A coherent semiclassical estimate, which leaves out drift, multiplies the current emitted over the sharp parabolic barrier by about 3 at $+0.2$ V. For the barrier rounded by the image force, which is thicker just below its top, the factor is about 1.5. The effect on the mainly drift-limited $J$ was not computed, and the factor itself is rough: at a mobility of 1 cm²/Vs the mean free path comes out below 0.1 nm, so coherent passage is doubtful. The band picture behind $v_R$ is then doubtful too.

The other effects are smaller at the crossover. The depletion profile leaves out the mobile electrons near $x=W$; they reduce the peak field by a factor of about $\sqrt{1-1/a}$, which lowers $J$ by about 4% at $+0.2$ V. The neutral film adds $5\times10^{-6}$ of the interface resistance. For electrodes of conductivity $5\times10^6$ S/m, current constriction at the two filament ends adds 20 Ω to 6366 Ω if the electrodes are thick, and 23 to 28 Ω for electrodes 50 nm thick, depending on how far the current spreads sideways. Their sheet resistance is 4 Ω per square, which is minor beside 3.2 kΩ but can add a few per cent to the 107 Ω of the largest pad. Fringing over one film thickness around the edge adds about 0.15% to the area. With a thermal conductivity of 3 W/(m K) and ideal heat sinks at the electrodes, the filament warms by about 14 K. The donor density is 0.12 of $N_c$, so Boltzmann statistics are adequate here.

The full table of pads and the remaining values are in the numerical output.

## Computed results

```
Film thickness: 50 nm; permittivity: 50
Effective barrier: 0.60 eV; temperature: 300 K
Donor density: 3.0e+18 cm^-3; mass: 1.0 m_e
Film mobility: 1.0 cm2/Vs
Filament radius: 5.0 nm
Filament conductivity: 1000 S/cm
Read voltage: 0.20 V; thermal voltage: 25.85 mV
Band bending at read: 0.345 eV
Depletion width at read: 25.21 nm
Metal-side equilibrium density: 2.089e+09 cm^-3
Emission velocity v_R: 2.690e+06 cm/s
Drift-diffusion velocity v_D: 2.625e+05 cm/s
Barrier current density: 0.1833 A/cm2
Specific interface resistance: 1.0913 ohm cm2
Filament resistance: 6366.2 ohm
Matched current per path: 31.42 uA
Crossover area: 1.7142e+04 um2 = 1.714e-04 cm2
Crossover square side: 130.9 um
Solver resistance at crossover: 3178.8 ohm
Solver log slope at crossover: -0.4993
Solver extra / ideal filament conductance: 1.00271
Relative spread of extra over pads: 2.5e-06
Pad area (um2), simulated R (ohm), ideal R (ohm), interface share:
  1.000e+02  6316.54  6329.28  0.0058
  3.162e+02  5615.02  6250.88  0.0181
  1.000e+03  5571.05  6015.29  0.0551
  3.162e+03  4987.91  5374.70  0.1557
  1.000e+04  3413.92  4020.68  0.3684
  3.162e+04  2522.19  2237.87  0.6485
  1.000e+05  991.48  931.60  0.8537
  3.162e+05  373.52  327.35  0.9486
  1.000e+06  108.45  107.29  0.9831
Added log scatter: 0.10
Fitted filament resistance: 5837.2 ohm
Fitted specific resistance: 1.1882 ohm cm2
Fitted crossover area: 2.0355e+04 um2
Log error of crossover, formula: 0.0855
Log error of crossover, 500 fits: 0.0857
Log error, nine pads of 100-1000 um2: 2.10 (linear)
Crossover at zero bias: 4.067e+06 um2
Crossover at -0.2 V: 2.726e+07 um2
Crossover at +0.1 V: 3.697e+05 um2
Crossover at +0.3 V: 6.408e+02 um2
Crossover at 358 K, +0.2 V: 1.106e+03 um2
Crossover factor for barrier +0.05 eV: 6.47
Crossover with 1 Mohm ruptured filament: 109.13 um2
Interface share in 50 nm square cell: 1.46e-07
Image-force current factor, +0.2/-0.2 V: 0.68/1.33
Coherent tunnelling factor, outside estimate: 2.95
Neutral-film / interface resistance: 4.7e-06
Two electrode constrictions: 20.0 ohm
Electrode sheet resistance: 4.0 ohm/square
Peak filament heating, ideal heat sinks: 13.6 K
Fringe-area fraction at crossover: 1.5e-03
Peak depletion field at read: 0.274 MV/cm
Donor density / band density: 0.120
```
